# Optimising the Tail-to-Total Gate for Two Scintillation Pulse Shapes: a numerical check

```python
# Pulse-shape discrimination by the tail-to-total charge ratio R.
# Result under test: for photoelectron rate N*f(t)+b, total gate [0,T] and
# tail gate [s,T], R has mean p = (tail mean)/(total mean M) and variance
# (1+v)*p*(1-p)/M to leading order; the gate maximising
#   FOM = (pB-pA) / (2*sqrt(2 ln 2)*(sigmaA+sigmaB))
# solves two stationarity equations.
# Symbols: N mean signal photoelectrons, b background rate (1/ns), v relative
# variance of the single-photoelectron charge, s tail start, T gate end (ns).
# Species A and B differ only in the fraction of light in the slow decay.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve, minimize, minimize_scalar
from scipy.special import betainc, erfc
from scipy.stats import poisson

TAU_FAST, TAU_SLOW = 5.0, 100.0
SLOW = {"A": 0.10, "B": 0.25}
N0, B0, V = 400.0, 0.02, 0.2
WIDTH = 2 * np.sqrt(2 * np.log(2))
rng = np.random.default_rng(12345)


def rate(kind, t, n, b):
    x = SLOW[kind]
    return n * ((1 - x) / TAU_FAST * np.exp(-t / TAU_FAST)
                + x / TAU_SLOW * np.exp(-t / TAU_SLOW)) + b


def gate_mean(kind, start, end, n, b):
    x = SLOW[kind]
    fast = np.exp(-start / TAU_FAST) - np.exp(-end / TAU_FAST)
    slow = np.exp(-start / TAU_SLOW) - np.exp(-end / TAU_SLOW)
    return n * ((1 - x) * fast + x * slow) + b * (end - start)


def ratio_stats(kind, s, T, n, b):
    total = gate_mean(kind, 0.0, T, n, b)
    p = gate_mean(kind, s, T, n, b) / total
    return total, p, np.sqrt((1 + V) * p * (1 - p) / total)


def fom(s, T, n, b):
    _, pa, sa = ratio_stats("A", s, T, n, b)
    _, pb, sb = ratio_stats("B", s, T, n, b)
    return (pb - pa) / (WIDTH * (sa + sb))


def stationarity(gate, n, b):
    s, T = gate
    dp, dsig, ps, sigs = [], [], [], []
    for kind in "AB":
        m, p, sig = ratio_stats(kind, s, T, n, b)
        ls, lt = rate(kind, s, n, b), rate(kind, T, n, b)
        dp.append(np.array([-ls / m, lt * (1 - p) / m]))
        dsig.append(sig * np.array([-ls * (1 - 2*p) / (2*m*p*(1 - p)),
                                    lt * (1 - 3*p) / (2*m*p)]))
        ps.append(p)
        sigs.append(sig)
    return (dp[1] - dp[0]) / (ps[1] - ps[0]) - (dsig[0] + dsig[1]) / sum(sigs)


def coarse_gate(n, b):
    s, T = np.meshgrid(np.arange(4.0, 82.0, 2.0),
                       np.arange(100.0, 1001.0, 20.0), indexing="ij")
    i = np.unravel_index(np.argmax(fom(s, T, n, b)), s.shape)
    return np.array([s[i], T[i]])


def best_gate(n, b):
    start = coarse_gate(n, b)
    root, _, flag, message = fsolve(stationarity, start, args=(n, b),
                                    xtol=1e-11, full_output=True)
    direct = minimize(lambda g: -fom(g[0], g[1], n, b), start,
                      method="Nelder-Mead",
                      options={"xatol": 1e-6, "fatol": 1e-14,
                               "maxiter": 2000})
    # a flat maximum limits the direct search to about sqrt(machine eps)
    assert flag == 1, message
    assert np.allclose(root, direct.x, rtol=0, atol=0.02), (root, direct.x)
    return root


def ratio_cdf(r, kind, s, T, n, b):
    """Exact P(R <= r): Poisson tail and prompt counts, gamma gains."""
    def counts(mean):
        half = 7 * np.sqrt(mean)
        k = np.arange(max(0, int(mean - half)), int(mean + half) + 2)
        return k, poisson.pmf(k, mean)
    tail, w_tail = counts(gate_mean(kind, s, T, n, b))
    prompt, w_prompt = counts(gate_mean(kind, 0.0, s, n, b))
    shape_tail = np.maximum(tail, 1)[:, None] / V
    cdf = betainc(shape_tail, prompt[None, :] / V, r)
    cdf = np.where(tail[:, None] == 0, 1.0, cdf)
    return w_tail @ cdf @ w_prompt


def exact_equal_error(s, T, n, b):
    pa = ratio_stats("A", s, T, n, b)[1]
    pb = ratio_stats("B", s, T, n, b)[1]
    r = brentq(lambda x: 1 - ratio_cdf(x, "A", s, T, n, b)
               - ratio_cdf(x, "B", s, T, n, b), pa, pb, xtol=1e-6)
    return r, ratio_cdf(r, "B", s, T, n, b)


def simulate(kind, s, T, n, b, events):
    """Draw every photoelectron time and charge; return R per event."""
    out = []
    for _ in range(events // 2000):
        n_sig = rng.poisson(n, 2000)
        n_bg = rng.poisson(b * T, 2000)
        slow = rng.random(n_sig.sum()) < SLOW[kind]
        t_sig = rng.exponential(np.where(slow, TAU_SLOW, TAU_FAST))
        t = np.concatenate([t_sig, rng.uniform(0, T, n_bg.sum())])
        event = np.concatenate([np.repeat(np.arange(2000), n_sig),
                                np.repeat(np.arange(2000), n_bg)])
        charge = rng.gamma(1 / V, V, t.size)
        total = np.bincount(event, charge * (t < T), 2000)
        tail = np.bincount(event, charge * ((t >= s) & (t < T)), 2000)
        out.append(tail / total)
    return np.concatenate(out)


# Variance at a fixed small count, where (1+v)/(n+v) differs from (1+v)/n
few, p_test = 5, 0.3
gains = rng.gamma(1 / V, V, (400000, few))
marks = rng.random((400000, few)) < p_test
var_few = np.var((gains * marks).sum(1) / gains.sum(1))
var_few_formula = p_test * (1 - p_test) * (1 + V) / (few + V)
assert abs(var_few / var_few_formula - 1) < 0.015

# Best gate, with closed-form gate integrals checked by quadrature
s_opt, T_opt = best_gate(N0, B0)
for kind in "AB":
    for lo, hi in ((0.0, s_opt), (s_opt, T_opt)):
        area = quad(lambda t: rate(kind, t, N0, B0), lo, hi, limit=200)[0]
        assert abs(area - gate_mean(kind, lo, hi, N0, B0)) < 1e-6
mA, pA, sigA = ratio_stats("A", s_opt, T_opt, N0, B0)
mB, pB, sigB = ratio_stats("B", s_opt, T_opt, N0, B0)
fom_opt = fom(s_opt, T_opt, N0, B0)
threshold = (sigB * pA + sigA * pB) / (sigA + sigB)
gauss_error = 0.5 * erfc(2 * np.sqrt(np.log(2)) * fom_opt)

# Photon-by-photon simulation against mean, width, FOM and exact error sums
EVENTS = 20000
sim = {k: simulate(k, s_opt, T_opt, N0, B0, EVENTS) for k in "AB"}
for kind, p, sig in (("A", pA, sigA), ("B", pB, sigB)):
    assert abs(sim[kind].mean() - p) < 5 * sig / np.sqrt(EVENTS)
    assert abs(sim[kind].std() / sig - 1) < 0.03
fom_sim = ((sim["B"].mean() - sim["A"].mean())
           / (WIDTH * (sim["A"].std() + sim["B"].std())))
assert abs(fom_sim / fom_opt - 1) < 0.03
err_A = 1 - ratio_cdf(threshold, "A", s_opt, T_opt, N0, B0)
err_B = ratio_cdf(threshold, "B", s_opt, T_opt, N0, B0)
wrong_A = int(np.sum(sim["A"] > threshold))
wrong_B = int(np.sum(sim["B"] <= threshold))
for wrong, err in ((wrong_A, err_A), (wrong_B, err_B)):
    assert abs(wrong - EVENTS * err) < 5 * np.sqrt(EVENTS * err) + 1

# Exact equal-error rate when the tail start is moved
factors = (0.5, 0.7, 0.85, 1.0, 1.2, 1.5, 2.0)
scan = [(f * s_opt, fom(f * s_opt, T_opt, N0, B0),
         *exact_equal_error(f * s_opt, T_opt, N0, B0)) for f in factors]
r_exact, error_exact = scan[3][2], scan[3][3]
assert error_exact < scan[0][3] and error_exact < scan[-1][3]
# Gaussian peaks neglect skewness, so only rough agreement is expected
assert abs(np.log(error_exact / gauss_error)) < np.log(1.5)

# No background and an endless gate: tangent form and slope rule
FAR = 1e5


def slope_rule(s):
    side = []
    for kind in "AB":
        p = ratio_stats(kind, s, FAR, N0, 0.0)[1]
        side.append(rate(kind, s, 1.0, 0.0) / np.sqrt(p * (1 - p)))
    return side[1] - side[0]


s_free = brentq(slope_rule, 5.0, 70.0)
direct = minimize_scalar(lambda s: -fom(s, FAR, N0, 0.0), bounds=(5, 70),
                         method="bounded", options={"xatol": 1e-8})
assert abs(s_free - direct.x) < 1e-3
pA_free = ratio_stats("A", s_free, FAR, N0, 0.0)[1]
pB_free = ratio_stats("B", s_free, FAR, N0, 0.0)[1]
angle = np.arcsin(np.sqrt(pB_free)) - np.arcsin(np.sqrt(pA_free))
fom_free = fom(s_free, FAR, N0, 0.0)
assert abs(np.sqrt(N0 / (1 + V)) * np.tan(angle) / WIDTH - fom_free) < 1e-10
long_gates = np.array([100.0, 200.0, 400.0, 800.0, 1500.0])
assert np.all(np.diff(fom(s_opt, long_gates, N0, 0.0)) > 0)
assert fom(s_opt, 1500.0, N0, B0) < fom_opt

# Other light levels; equal b/N must give the same gate and FOM/sqrt(N)
others = [(n, *best_gate(n, B0)) for n in (100.0, 1600.0)]
scaled = best_gate(4 * N0, 4 * B0)
assert np.allclose(scaled, [s_opt, T_opt], atol=1e-3)
assert abs(fom(*scaled, 4 * N0, 4 * B0) / fom_opt - 2) < 1e-8

print(f"decay times fast, slow: {TAU_FAST:.0f}, {TAU_SLOW:.0f} ns")
print(f"slow-light fraction A, B: {SLOW['A']:.2f}, {SLOW['B']:.2f}")
print(f"signal N: {N0:.0f} photoelectrons")
print(f"background rate b: {B0:.2f} per ns")
print(f"relative gain variance v: {V:.1f}")
print(f"fixed n={few}, p={p_test}: variance simulated {var_few:.5f}")
print(f"fixed n={few}, p={p_test}: variance formula {var_few_formula:.5f}")
s_grid, T_grid = coarse_gate(N0, B0)
print(f"coarse scan best s, T: {s_grid:.0f}, {T_grid:.0f} ns")
print(f"best tail start s: {s_opt:.2f} ns")
print(f"best gate end T: {T_opt:.1f} ns")
print(f"mean tail counts A, B: {pA*mA:.2f}, {pB*mB:.2f}")
print(f"mean total counts A, B: {mA:.2f}, {mB:.2f}")
print(f"background counts in total gate: {B0*T_opt:.2f}")
print(f"mean ratio p A, B: {pA:.5f}, {pB:.5f}")
print(f"ratio sigma A, B: {sigA:.5f}, {sigB:.5f}")
print(f"FOM formula, simulation: {fom_opt:.4f}, {fom_sim:.4f}")
print(f"Gaussian threshold r*: {threshold:.5f}")
print(f"Gaussian equal-error rate: {gauss_error:.3e}")
print(f"exact errors at r*, A as B: {err_A:.3e}, B as A: {err_B:.3e}")
print(f"simulated events per species: {EVENTS}")
print(f"simulated errors at r*, A as B: {wrong_A}, B as A: {wrong_B}")
print(f"exact equal-error threshold: {r_exact:.5f}")
print(f"exact equal-error rate: {error_exact:.3e}")
print("tail start moved at best T: s (ns), FOM, exact equal-error rate")
for s, quality, _, error in scan:
    print(f"  {s:6.2f}  {quality:.4f}  {error:.3e}")
print(f"no background, endless gate: best s {s_free:.2f} ns")
print(f"  p A, B: {pA_free:.5f}, {pB_free:.5f}")
print(f"  angle difference: {angle:.5f} rad, FOM {fom_free:.4f}")
print("FOM at best s versus T (ns): without b, with b")
for T in long_gates:
    print(f"  {T:5.0f}  {fom(s_opt, T, N0, 0.0):.4f}"
          f"  {fom(s_opt, T, N0, B0):.4f}")
print("other light levels: N, best s (ns), best T (ns), FOM")
for n, s, T in others:
    print(f"  {n:5.0f}  {s:.2f}  {T:.1f}  {fom(s, T, n, B0):.4f}")
print("tests ok")
```

Running it gives:

```
decay times fast, slow: 5, 100 ns
slow-light fraction A, B: 0.10, 0.25
signal N: 400 photoelectrons
background rate b: 0.02 per ns
relative gain variance v: 0.2
fixed n=5, p=0.3: variance simulated 0.04844
fixed n=5, p=0.3: variance formula 0.04846
coarse scan best s, T: 24, 380 ns
best tail start s: 23.27 ns
best gate end T: 385.6 ns
mean tail counts A, B: 41.53, 87.23
mean total counts A, B: 406.86, 405.59
background counts in total gate: 7.71
mean ratio p A, B: 0.10207, 0.21507
ratio sigma A, B: 0.01644, 0.02235
FOM formula, simulation: 1.2371, 1.2410
Gaussian threshold r*: 0.14997
Gaussian equal-error rate: 1.789e-03
exact errors at r*, A as B: 3.121e-03, B as A: 1.205e-03
simulated events per species: 20000
simulated errors at r*, A as B: 68, B as A: 27
exact equal-error threshold: 0.15291
exact equal-error rate: 1.927e-03
tail start moved at best T: s (ns), FOM, exact equal-error rate
   11.63  1.0508  6.966e-03
   16.29  1.1841  2.828e-03
   19.78  1.2263  2.088e-03
   23.27  1.2371  1.927e-03
   27.92  1.2250  2.102e-03
   34.90  1.1835  2.826e-03
   46.53  1.1018  4.951e-03
no background, endless gate: best s 24.35 ns
  p A, B: 0.08530, 0.20173
  angle difference: 0.16943 rad, FOM 1.3263
FOM at best s versus T (ns): without b, with b
    100  0.9678  0.9491
    200  1.2100  1.1720
    400  1.3107  1.2370
    800  1.3252  1.1888
   1500  1.3255  1.1034
other light levels: N, best s (ns), best T (ns), FOM
    100  21.78  286.5  0.5529
   1600  23.95  506.6  2.5907
tests ok
```
